# Variable-Range Hopping with a Power-Law Density of States: a numerical check

```python
"""Variable-range hopping with density of states g(E) = g0*|E|^n in d dimensions.

Result under test (d = 2, 3; low temperature; E measured from the Fermi level):
    ln(resistivity) ~ xi = (T0/T)^s,   s = (n+1)/(n+1+d),
    (k*T0)^(n+1) = beta/(g0*a^d),      beta = pure number from percolation.
a  : localization length (amplitude ~ exp(-r/a)); simulations use a = 1
w  : bond exponent 2r/a + max(|Ei|,|Ej|,|Ei-Ej|)/kT; bond resistance = exp(w)
xi : smallest w at which bonds up to w connect the two contacts
In d = 1 an infinite chain is at least simply activated; this is tested too.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.spatial.distance import cdist


def rule(d, n):
    return (n + 1) / (n + 1 + d)


def pair_energy(e1, e2):
    return np.maximum(np.maximum(abs(e1), abs(e2)), abs(e1 - e2))


def sample_sites(rng, count, d, n, g0, e_cut, thickness=None):
    """Random sites with |E| < e_cut; the box side follows from the density."""
    density = 2 * g0 * e_cut ** (n + 1) / (n + 1)
    if thickness is None:
        side = (count / density) ** (1 / d)
        pos = rng.random((count, d)) * side
    else:
        side = np.sqrt(count / (density * thickness))
        pos = rng.random((count, 3)) * np.array([side, side, thickness])
    energy = e_cut * rng.random(count) ** (1 / (n + 1))
    energy = energy * rng.choice([-1.0, 1.0], count)
    return pos, energy, side


def critical_exponent(pos, energy, side, kT, w_max):
    """Exact bottleneck exponent between contacts at x=0 and x=side."""
    count = len(energy)
    pairs = cKDTree(pos).query_pairs(w_max / 2, output_type="ndarray")
    i, j = pairs[:, 0], pairs[:, 1]
    dist = np.sqrt(((pos[i] - pos[j]) ** 2).sum(axis=1))
    w = 2 * dist + pair_energy(energy[i], energy[j]) / kT
    sites = np.arange(count)
    left = 2 * pos[:, 0] + abs(energy) / kT
    right = 2 * (side - pos[:, 0]) + abs(energy) / kT
    i = np.concatenate([i, sites, sites])
    j = np.concatenate([j, np.full(count, count), np.full(count, count + 1)])
    w = np.concatenate([w, left, right])
    keep = w <= w_max
    i, j, w = i[keep], j[keep], w[keep]
    order = np.argsort(w)
    i, j, w = i[order], j[order], w[order]

    def connected(m):
        graph = coo_matrix((np.ones(m), (i[:m], j[:m])),
                           shape=(count + 2, count + 2))
        label = connected_components(graph, directed=False)[1]
        return label[count] == label[count + 1]

    if len(w) == 0 or not connected(len(w)):
        return np.inf
    low, high = 0, len(w)
    while high - low > 1:
        mid = (low + high) // 2
        if connected(mid):
            high = mid
        else:
            low = mid
    return w[high - 1]


def find_window(rng, count, d, n, g0, kT, margin):
    """Energy window found by trial, without use of the temperature law."""
    w_max = 2.0
    while True:
        sites = sample_sites(rng, count, d, n, g0, w_max * kT)
        xi = critical_exponent(*sites, kT, w_max)
        if np.isfinite(xi):
            return margin * xi
        w_max *= 1.25


def mean_xi(seed, count, repeats, d, n, g0, kT):
    rng = np.random.default_rng(seed)
    w_max = find_window(rng, min(count, 1200), d, n, g0, kT, 1.25)
    values = np.array([critical_exponent(
        *sample_sites(rng, count, d, n, g0, w_max * kT), kT, w_max)
        for _ in range(repeats)])
    assert np.all(np.isfinite(values))
    return values.mean(), values.std(ddof=1) / np.sqrt(repeats)


# ---- Pair resistance from Fermi and Bose factors (energies in kT) ----
rng = np.random.default_rng(1)
e1, e2 = rng.uniform(-40, 40, (2, 20000))
far = abs(e1 - e2) > 1
e1, e2 = np.minimum(e1, e2)[far], np.maximum(e1, e2)[far]
f1, f2 = 1 / (1 + np.exp(e1)), 1 / (1 + np.exp(e2))
empty1, empty2 = 1 / (1 + np.exp(-e1)), 1 / (1 + np.exp(-e2))
bose = 1 / np.expm1(e2 - e1)
rate_up = f1 * empty2 * bose
rate_down = f2 * empty1 * (1 + bose)
assert np.allclose(rate_up / rate_down, 1, rtol=1e-9)
pair_error = np.max(abs(np.log(rate_up) + pair_energy(e1, e2)))
assert pair_error <= 2 * np.log(2) + 1e-9
print(f"pair rate: max |ln rate + E_ij/kT| = {pair_error:.2f}")

# ---- Temperature exponent from random networks ----
print("fitted exponent of xi against 1/T, and rule:")
temperatures = np.array([1e-2, 1e-3, 1e-4])
small_beta = {}
for case, (d, n) in enumerate([(2, 0), (2, 1), (3, 0), (3, 0.5), (3, 2)]):
    xis = np.array([mean_xi(100 + 10 * case + t, 1200, 8, d, n, 1.0, kT)[0]
                    for t, kT in enumerate(temperatures)])
    slope = -np.polyfit(np.log(temperatures), np.log(xis), 1)[0]
    # tolerance: several standard errors of the finite-sample averages
    assert abs(slope - rule(d, n)) < 0.02
    small_beta[d, n] = np.mean(xis ** (n + 1 + d) * temperatures ** (n + 1))
    print(f" d={d} n={n}: {slope:.3f}, rule {rule(d, n):.3f}")

beta = {}
print("beta from 1200 and 5000 sites (statistical error):")
for case, (d, n) in enumerate([(3, 0), (2, 0), (3, 2)]):
    xi, err = mean_xi(300 + case, 5000, 6, d, n, 1.0, 1e-3)
    beta[d, n] = xi ** (n + 1 + d) * 1e-3 ** (n + 1)
    beta_err = beta[d, n] * (n + 1 + d) * err / xi
    print(f" d={d} n={n}: {small_beta[d, n]:.1f}, "
          f"{beta[d, n]:.1f} ({beta_err:.1f})")

# ---- Kirchhoff resistance against the bottleneck exponent ----
print("Kirchhoff network, 500 sites, d=3 n=0: mean xi, mean ln R")
count = 500
for t, kT in enumerate([1e-3, 1e-5, 1e-6]):
    rng = np.random.default_rng(400 + t)
    w_max = find_window(rng, count, 3, 0, 1.0, kT, 1.5)
    record = []
    for _ in range(5):
        pos, energy, side = sample_sites(rng, count, 3, 0, 1.0, w_max * kT)
        xi = critical_exponent(pos, energy, side, kT, w_max)
        assert np.isfinite(xi)
        G = np.zeros((count + 2, count + 2))
        G[:count, :count] = np.exp(-2 * cdist(pos, pos) - pair_energy(
            energy[:, None], energy[None, :]) / kT)
        G[:count, count] = np.exp(-2 * pos[:, 0] - abs(energy) / kT)
        G[:count, count + 1] = np.exp(-2 * (side - pos[:, 0])
                                      - abs(energy) / kT)
        G[count:, :count] = G[:count, count:].T
        for k in range(count):  # star-mesh elimination, no subtractions
            row = G[k, k + 1:].copy()
            G[k + 1:, k + 1:] += np.outer(row, row / row.sum())
        log_R = -np.log(G[count, count + 1])
        assert log_R <= xi + np.log(count + 1)
        assert log_R >= xi - np.log((count + 2) ** 2 / 4)
        record.append((xi, log_R))
    xi_mean, log_R_mean = np.mean(record, axis=0)
    print(f" kT={kT:.0e}/(g0 a^3): {xi_mean:.1f}, {log_R_mean:.1f}")
assert abs(log_R_mean / xi_mean - 1) < 0.1

# ---- Optimum single hop: shares of distance and energy ----
ball = {1: 2.0, 2: np.pi, 3: 4 * np.pi / 3}


def best_hop(d, n, kT):
    def energy_at(r):
        return ((n + 1) / (2 * ball[d] * r ** d)) ** (1 / (n + 1))
    found = minimize_scalar(
        lambda q: 2 * np.exp(q) + energy_at(np.exp(q)) / kT,
        bounds=(-5, 10), method="bounded", options={"xatol": 1e-10})
    r = np.exp(found.x)
    return found.fun, 2 * r, energy_at(r)


for d, n in [(1, 0), (2, 0), (2, 1), (3, 0), (3, 2)]:
    kT, h = 1e-3, 1e-3
    total, distance_part, hop_energy = best_hop(d, n, kT)
    assert abs(distance_part / total - d / (n + 1 + d)) < 1e-5
    plus = best_hop(d, n, kT / (1 + h))[0]
    minus = best_hop(d, n, kT / (1 - h))[0]
    activation = (plus - minus) * kT / (2 * h)
    assert abs(activation / hop_energy - 1) < 1e-4
    assert abs(activation / (rule(d, n) * total * kT) - 1) < 1e-4

# ---- One dimension: empty regions that break the chain ----
rng = np.random.default_rng(5)
u = 20.0
ea, eb = rng.uniform(-1.5 * u, 1.5 * u, (2, 200000))
gap = (np.maximum(u - abs(ea), 0) + np.maximum(u - abs(eb), 0)) / 4
assert np.min(2 * gap + pair_energy(ea, eb)) >= u - 1e-9


def void_sites(u, n, kT):
    return 2 * quad(lambda E: E ** n * (u - E / kT) / 2, 0, u * kT)[0]


def strongest_break(n, kT):
    found = minimize_scalar(lambda v: void_sites(v, n, kT) - v,
                            bounds=(0, 20 / kT), method="bounded",
                            options={"xatol": 1e-7 / kT})
    return -found.fun


for n in (0, 1, 2):
    formula = 0.1 ** (n + 1) * 7.0 ** (n + 2) / ((n + 1) * (n + 2))
    assert abs(void_sites(7.0, n, 0.1) / formula - 1) < 1e-9
    warm, cold = strongest_break(n, 0.1), strongest_break(n, 0.01)
    power = np.log10(cold / warm)
    assert abs(power - 1) < 1e-5
    expected = (n + 1) / (n + 2) * (n + 1) ** (1 / (n + 1)) / 0.01
    assert abs(cold / expected - 1) < 1e-6
    print(f"1D chain n={n}: break exponent ~ (1/T)^{power:.3f}")

# ---- Coulomb gap coefficient 3/pi from the mean-field equation ----


def stability_integral(E):
    return quad(lambda q: (np.exp(q) / (E + np.exp(q))) ** 3, -25, 0,
                limit=200)[0]


change = stability_integral(1e-5) - stability_integral(1e-4)
gap_power = (2 * np.pi / 3) * (3 / np.pi) * change / np.log(10)
assert abs(gap_power - 2) < 2e-3

# ---- Worked example: amorphous In-Ga-Zn oxide, illustrative values ----
kB = const.k / const.e                                    # eV/K
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
dos_cm = 1e19            # states per cm^3 per eV
dos = dos_cm * 1e-21     # states per nm^3 per eV
a = 2.0                  # nm
edge = 0.15              # eV, mobility edge above Fermi level
kappa = 10.0             # relative permittivity
tail = 0.10              # eV, slope energy of the density of states
thick, thin = 200.0, 5.0  # nm
print(f"film: g0={dos_cm:.0e} /cm3/eV, a={a:.1f} nm, kappa={kappa:.0f}")
print(f" edge {edge:.2f} eV, tail slope {tail:.2f} eV")
print(f" thickness: thick {thick:.0f} nm, thin {thin:.0f} nm")
T0_3d = beta[3, 0] / (dos * a ** 3) / kB
T0_2d = beta[2, 0] / (dos * thin * a ** 2) / kB
print(f"T0 thick film = {T0_3d:.2e} K")
print(f"T0 thin film = {T0_2d:.2e} K")


def xi_thick(T):
    return (T0_3d / T) ** rule(3, 0)


for T in (30, 50, 80):
    xi = xi_thick(T)
    print(f"thick {T} K: xi={xi:.2f}, r_max={a * xi / 2:.1f} nm, "
          f"E_max={1e3 * xi * kB * T:.1f} meV")
    print(f"  hop {0.75 * a * xi / 2:.1f} nm, "
          f"activation {1e3 * rule(3, 0) * xi * kB * T:.1f} meV")
print(f"rho(30 K)/rho(80 K) = {np.exp(xi_thick(30) - xi_thick(80)):.2e}")

T = 50.0
kT = kB * T
xi3 = xi_thick(T)
xi2 = (T0_2d / T) ** rule(2, 0)
print(f"thin 50 K: xi={xi2:.2f}, r_max={a * xi2 / 2:.1f} nm, "
      f"E_max={1e3 * xi2 * kT:.1f} meV")
print(f"  activation {1e3 * rule(2, 0) * xi2 * kT:.1f} meV")

# Gap and slope in the density of states, by direct simulation at 50 K;
# the electron-hole attraction, which can largely offset the gap, is left out
gap_coefficient = 3 / np.pi * (kappa / coulomb) ** 3   # /nm^3/eV^3
gap_width = np.sqrt(dos / gap_coefficient)


def flat_dos(E):
    return np.ones_like(E)


def gapped_dos(E):
    return np.minimum(1.0, (E / gap_width) ** 2)


def sloped_dos(E):
    return np.exp(E / tail)


def film_xi(seed, w_max, thickness, shapes):
    """Mean xi for several densities of states on common random sites."""
    local = np.random.default_rng(seed)
    e_cut = w_max * kT
    top = np.exp(e_cut / tail)
    total = int(4000 * top)
    table = []
    for _ in range(5):
        pos, energy, side = sample_sites(local, total, 3, 0,
                                         dos * a ** 3 * top, e_cut, thickness)
        mark = local.random(total) * top
        line = []
        for shape in shapes:
            keep = mark < shape(energy)
            line.append(critical_exponent(pos[keep], energy[keep], side,
                                          kT, w_max))
        table.append(line)
    assert np.all(np.isfinite(table))
    return np.mean(table, axis=0)


flat3, gapped3, sloped3 = film_xi(600, 1.25 * xi3, None,
                                  [flat_dos, gapped_dos, sloped_dos])
flat2, sloped2 = film_xi(601, 1.25 * xi2, thin / a, [flat_dos, sloped_dos])
# tolerances: sampling error of both sides, and thickness for the thin film
assert abs(flat3 / xi3 - 1) < 0.05
assert abs(flat2 / xi2 - 1) < 0.07
print("direct simulation at 50 K, xi:")
print(f" thick: flat {flat3:.2f}, clipped gap without e-h attraction {gapped3:.2f}, "
      f"sloped {sloped3:.2f}")
print(f" thin (5 nm slab): flat {flat2:.2f}, sloped {sloped2:.2f}")

T0_gap = (beta[3, 2] / (gap_coefficient * a ** 3)) ** (1 / 3) / kB
T_gap = brentq(lambda x: (T0_gap / x) ** rule(3, 2) - xi_thick(x), 1e-3, 1e3)
print(f"Coulomb gap half-width = {1e3 * gap_width:.1f} meV")
print(f"T0 inside gap (n=2, uncorrelated, no e-h attraction) = {T0_gap:.0f} K")
print(f"n=0 and n=2 exponents (no e-h attraction) equal at {T_gap:.1f} K")
T_band = brentq(lambda x: edge / (kB * x) - xi_thick(x), 20, 1000)
print(f"band exponent at 50 K = {edge / kT:.1f}")
print(f"band and hopping exponents equal at {T_band:.0f} K")
field = kT / (0.75 * a * xi3 / 2) * 10   # V/nm to MV/cm
print(f"field with e*F*hop = kT at 50 K: {field:.4f} MV/cm")
print(f"E_max at 300 K = {1e3 * xi_thick(300) * kB * 300:.0f} meV")
assert xi_thick(300) * kB * 300 > edge   # law cannot hold at 300 K

print("all assertions hold")
```

Output:

```
pair rate: max |ln rate + E_ij/kT| = 0.69
fitted exponent of xi against 1/T, and rule:
 d=2 n=0: 0.335, rule 0.333
 d=2 n=1: 0.502, rule 0.500
 d=3 n=0: 0.250, rule 0.250
 d=3 n=0.5: 0.340, rule 0.333
 d=3 n=2: 0.497, rule 0.500
beta from 1200 and 5000 sites (statistical error):
 d=3 n=0: 18.8, 17.2 (0.6)
 d=2 n=0: 13.9, 13.9 (0.4)
 d=3 n=2: 440.9, 476.2 (16.5)
Kirchhoff network, 500 sites, d=3 n=0: mean xi, mean ln R
 kT=1e-03/(g0 a^3): 11.5, 10.6
 kT=1e-05/(g0 a^3): 36.4, 36.3
 kT=1e-06/(g0 a^3): 66.9, 67.0
1D chain n=0: break exponent ~ (1/T)^1.000
1D chain n=1: break exponent ~ (1/T)^1.000
1D chain n=2: break exponent ~ (1/T)^1.000
film: g0=1e+19 /cm3/eV, a=2.0 nm, kappa=10
 edge 0.15 eV, tail slope 0.10 eV
 thickness: thick 200 nm, thin 5 nm
T0 thick film = 2.49e+06 K
T0 thin film = 8.05e+05 K
thick 30 K: xi=16.97, r_max=17.0 nm, E_max=43.9 meV
  hop 12.7 nm, activation 11.0 meV
thick 50 K: xi=14.94, r_max=14.9 nm, E_max=64.4 meV
  hop 11.2 nm, activation 16.1 meV
thick 80 K: xi=13.28, r_max=13.3 nm, E_max=91.6 meV
  hop 10.0 nm, activation 22.9 meV
rho(30 K)/rho(80 K) = 4.01e+01
thin 50 K: xi=25.25, r_max=25.3 nm, E_max=108.8 meV
  activation 36.3 meV
direct simulation at 50 K, xi:
 thick: flat 15.29, clipped gap without e-h attraction 16.13, sloped 15.24
 thin (5 nm slab): flat 25.48, sloped 25.30
Coulomb gap half-width = 5.6 meV
T0 inside gap (n=2, uncorrelated, no e-h attraction) = 6625 K
n=0 and n=2 exponents (no e-h attraction) equal at 17.6 K
band exponent at 50 K = 34.8
band and hopping exponents equal at 155 K
field with e*F*hop = kT at 50 K: 0.0038 MV/cm
E_max at 300 K = 247 meV
all assertions hold
```
